\section*{Angular dispersion of extraordinary polar phonons in wurtzite GaN}

\section{The crystal and its dielectric functions}

\textbf{Q.} Tables for GaN list two transverse and two longitudinal polar phonon frequencies. You want a continuous range of frequencies near the zone centre. What crystal model allows that?

\textbf{A.} A uniaxial one. Let $z$ be the optic axis and $\perp$ any direction normal to it. I keep one polar oscillator for each principal direction, of symmetry $A_1$ along $z$ and $E_1$ across it, and leave out damping and free carriers. The wavelength is much longer than the lattice period, so the material constants do not depend on the wavevector $\mathbf q$.

Let $w_i$ be the mass-reduced relative displacement of the ions, $T_i$ the squared transverse frequency and $\gamma_i$ the coupling to the macroscopic field $E_i$. In atomic units, with $\hbar=1$ and $\mathbf D=\mathbf E+4\pi\mathbf P$,
\begin{align}
\ddot w_i&=-T_iw_i+\gamma_iE_i,\\
D_i&=\varepsilon_{i\infty}E_i+4\pi\gamma_iw_i .
\end{align}
The same $\gamma_i$ stands in both lines because both follow from one interaction energy, $-\gamma_iw_iE_i$. The constant $\varepsilon_{i\infty}$ holds the fast electronic response. For time dependence $e^{-i\omega t}$ and $\Omega=\omega^2$, the first line gives $w_i=\gamma_iE_i/(T_i-\Omega)$. Hence
\begin{equation}
\varepsilon_i=\varepsilon_{i\infty}+\frac{4\pi\gamma_i^2}{T_i-\Omega}
=\varepsilon_{i\infty}\frac{\Omega-L_i}{\Omega-T_i},
\qquad L_i=T_i+\frac{4\pi\gamma_i^2}{\varepsilon_{i\infty}} .
\label{eps}
\end{equation}
The zero $L_i$ is the squared longitudinal frequency along a principal direction. At $\Omega=0$ the formula gives $\varepsilon_{i0}/\varepsilon_{i\infty}=L_i/T_i$.

\section{Where the longitudinal condition comes from}

\textbf{Q.} You could now set $\hat{\mathbf q}\cdot\boldsymbol\varepsilon\cdot\hat{\mathbf q}=0$. But an oblique mode need not be longitudinal, so why project on $\mathbf q$?

\textbf{A.} Because the electric field becomes longitudinal, even when the displacement does not. Maxwell's equations for a plane wave are $\mathbf q\times\mathbf E=(\omega/c)\mathbf B$ and $\mathbf q\times\mathbf B=-(\omega/c)\mathbf D$. Eliminating $\mathbf B$ gives
\begin{equation}
q^2\mathbf E-\mathbf q(\mathbf q\cdot\mathbf E)-\frac{\omega^2}{c^2}\mathbf D=0 .
\end{equation}
Choose $\hat{\mathbf q}=(s,0,u)$ with $s=\sin\theta$, $u=\cos\theta$, and write $\kappa=\omega^2/(c^2q^2)$. The components in the plane of $\mathbf q$ and $z$ are
\begin{align}
(u^2-\kappa\varepsilon_\perp)E_x-suE_z&=0,\label{x}\\
-suE_x+(s^2-\kappa\varepsilon_z)E_z&=0 .
\end{align}
A nonzero field needs a vanishing determinant:
\begin{align}
0&=(u^2-\kappa\varepsilon_\perp)(s^2-\kappa\varepsilon_z)-s^2u^2\notag\\
&=-\kappa(s^2\varepsilon_\perp+u^2\varepsilon_z)+\kappa^2\varepsilon_\perp\varepsilon_z .
\end{align}
Division by $-\kappa$ leaves
\begin{equation}
\varepsilon_L\equiv\varepsilon_\perp\sin^2\theta+\varepsilon_z\cos^2\theta
=\kappa\,\varepsilon_\perp\varepsilon_z .
\label{full}
\end{equation}
Neglecting retardation means $\kappa\to0$ at an oblique angle, where the dielectric functions stay finite. Then \eqref{x} gives $E_x/E_z=s/u$, so $\mathbf E$ is parallel to $\mathbf q$, and \eqref{full} becomes
\begin{equation}
\varepsilon_\perp(\omega)\sin^2\theta+\varepsilon_z(\omega)\cos^2\theta=0 .
\label{cond}
\end{equation}

\textbf{Q.} There are three displacement directions. Does this equation contain all three modes?

\textbf{A.} No. The third, ordinary mode moves along $y$, normal to the plane. Its field equation is $(1-\kappa\varepsilon_\perp)E_y=0$. As $\kappa\to0$ the field vanishes while $w_y$ does not, and the lattice equation gives $\Omega=T_\perp$ at every angle.

\section{Solving for the two branches}

\textbf{Q.} Equation \eqref{cond} has poles as well as zeros. How do you solve it without losing a mode?

\textbf{A.} I insert \eqref{eps}, multiply by $(\Omega-T_\perp)(\Omega-T_z)$, and divide by $\varepsilon_{L\infty}=\varepsilon_{\perp\infty}s^2+\varepsilon_{z\infty}u^2$. With
\begin{equation}
a=\frac{\varepsilon_{\perp\infty}s^2}{\varepsilon_{L\infty}},\qquad
b=\frac{\varepsilon_{z\infty}u^2}{\varepsilon_{L\infty}}=1-a,
\end{equation}
the result is
\begin{equation}
F(\Omega)=a(\Omega-L_\perp)(\Omega-T_z)+b(\Omega-L_z)(\Omega-T_\perp)=0 .
\label{F}
\end{equation}
Define the two weighted means
\begin{equation}
A=aL_\perp+bL_z,\qquad B=aT_z+bT_\perp .
\end{equation}
Since $a+b=1$, expansion gives $\Omega^2-(A+B)\Omega+C=0$ with $C=aL_\perp T_z+bL_zT_\perp$. To compare $C$ with $AB$, multiply out:
\begin{equation}
AB=a^2L_\perp T_z+ab(L_\perp T_\perp+L_zT_z)+b^2L_zT_\perp .
\end{equation}
Because $a-a^2=b-b^2=ab$,
\begin{align}
C-AB&=ab(L_\perp T_z+L_zT_\perp-L_\perp T_\perp-L_zT_z)\notag\\
&=-ab(L_\perp-L_z)(T_\perp-T_z).
\end{align}
The quantity under the root is $(A+B)^2/4-C=(A-B)^2/4+AB-C$. Therefore
\begin{equation}
\boxed{\Omega_\pm=\frac{A+B}{2}\pm
\sqrt{\left(\frac{A-B}{2}\right)^2
+ab(L_\perp-L_z)(T_\perp-T_z)}} .
\label{result}
\end{equation}

\textbf{Q.} Which frequencies can these branches reach?

\textbf{A.} Take the order that applies to GaN, $T_z<T_\perp<L_z<L_\perp$, and an oblique angle. From \eqref{F},
\begin{align}
F(T_z)&=b(T_z-L_z)(T_z-T_\perp)>0,\notag\\
F(T_\perp)&=a(T_\perp-L_\perp)(T_\perp-T_z)<0,\notag\\
F(L_z)&=a(L_z-L_\perp)(L_z-T_z)<0,\notag\\
F(L_\perp)&=b(L_\perp-L_z)(L_\perp-T_\perp)>0 .
\end{align}
One root lies between the transverse values and the other between the longitudinal ones. Both are real.

The condition can also be read backwards:
\begin{equation}
\tan^2\theta=-\frac{\varepsilon_z(\omega)}{\varepsilon_\perp(\omega)} .
\label{inverse}
\end{equation}
One frequency fixes one angle between $0$ and $90^\circ$. A continuous branch that never repeats a value is monotonic, so the lower branch falls from $\sqrt{T_\perp}$ to $\sqrt{T_z}$ and the upper rises from $\sqrt{L_z}$ to $\sqrt{L_\perp}$.

\textbf{Q.} At $\theta=0$ your original condition is just $\varepsilon_z=0$. That has one root, not two.

\textbf{A.} Correct. There $a=0$ and $F=(\Omega-L_z)(\Omega-T_\perp)$, but the root $T_\perp$ is not a zero of the projection. It is a transverse motion along $x$ with no macroscopic field, which clearing the poles restores as the limit of the oblique branch. At $90^\circ$ the same happens with $T_z$. The projection condition gives both extraordinary modes for $0<\theta<90^\circ$ and needs this supplement at the ends.

\section{Numbers for GaN}

\textbf{Q.} Show me the arithmetic at one angle.

\textbf{A.} I use rough typical values: transverse wavenumbers of 530 ($z$) and 560 ($\perp$), longitudinal ones of 735 ($z$) and 740 ($\perp$), all in cm$^{-1}$, with $\varepsilon_{z\infty}=5.4$ and $\varepsilon_{\perp\infty}=5.2$. Every term of \eqref{result} scales as a squared frequency, so wavenumbers may be inserted directly. At $45^\circ$,
\begin{align}
a&=\frac{5.2}{5.2+5.4}=0.4906,\qquad b=0.5094,\notag\\
A&=a\,740^2+b\,735^2=543843\ \mathrm{cm^{-2}},\notag\\
B&=a\,530^2+b\,560^2=297558\ \mathrm{cm^{-2}} .
\end{align}
The product $ab(L_\perp-L_z)(T_\perp-T_z)$ is $6.027\times10^7$ cm$^{-4}$. Equation \eqref{result} then gives $545.3$ and $737.6$ cm$^{-1}$, or $67.6$ and $91.5$ meV. Other angles give:

\begin{center}
\begin{tabular}{ccc}
$\theta$ & lower (cm$^{-1}$) & upper (cm$^{-1}$)\\
\hline
$0^\circ$ & 560.0 & 735.0\\
$15^\circ$ & 558.1 & 735.4\\
$30^\circ$ & 552.7 & 736.3\\
$45^\circ$ & 545.3 & 737.6\\
$60^\circ$ & 537.7 & 738.8\\
$75^\circ$ & 532.1 & 739.7\\
$90^\circ$ & 530.0 & 740.0
\end{tabular}
\end{center}

The inverse relation works as simply. At 545 cm$^{-1}$, $\varepsilon_\perp=78.61$ and $\varepsilon_z=-81.44$, so $\tan^2\theta=1.036$ and $\theta=45.5^\circ$.

\section{Two opposite limits}

\textbf{Q.} The branches look like averages of the end values. Is the square root needed?

\textbf{A.} Hardly, for these parameters. Call the second term under the root $X$. When $X\ll(A-B)^2/4$, the expansion $\sqrt{h^2+X}\simeq h+X/(2h)$ with $h=(A-B)/2$ gives
\begin{equation}
\Omega_+\simeq A+\delta,\qquad \Omega_-\simeq B-\delta,\qquad
\delta=\frac{ab(L_\perp-L_z)(T_\perp-T_z)}{A-B} .
\end{equation}
At $45^\circ$, $\delta=6.027\times10^7/246285=245$ cm$^{-2}$, tiny beside $A$ or $B$. If the anisotropy of $\varepsilon_\infty$ is ignored too, $a$ becomes $\sin^2\theta$ and
\begin{equation}
\omega_+^2\simeq L_z\cos^2\theta+L_\perp\sin^2\theta,\quad
\omega_-^2\simeq T_\perp\cos^2\theta+T_z\sin^2\theta .
\label{simple}
\end{equation}

\textbf{Q.} The second approximation must then be worse than the first.

\textbf{A.} Here it is better. Relative to \eqref{result}, on a one-degree grid, $\sqrt A$ and $\sqrt B$ err by at most 0.17 and 0.22 cm$^{-1}$, while \eqref{simple} errs by at most 0.12 and 0.06 cm$^{-1}$. Two errors partly cancel. At $45^\circ$, $B$ is too high by 245 cm$^{-2}$. Replacing $a=0.4906$ by $0.5$ lowers it by $0.00943\times32700\simeq308$ cm$^{-2}$, leaving a smaller error of opposite sign. On the upper branch the replacement raises $A$ by about 70 cm$^{-2}$, towards the root. With $\varepsilon_{\perp\infty}>\varepsilon_{z\infty}$ both changes would reverse and the errors would add.

\textbf{Q.} When would this picture of one LO-like and one TO-like branch fail?

\textbf{A.} When the field-induced splitting $L_i-T_i$ is small beside $|T_\perp-T_z|$. To see this, eliminate the field. The condition $\mathbf q\cdot\mathbf D=0$ gives $E=-(4\pi/\varepsilon_{L\infty})\sum_j\gamma_j\hat q_jw_j$ for the field along $\hat{\mathbf q}$, and the lattice equations become
\begin{equation}
\Omega w_i=T_iw_i+\frac{4\pi}{\varepsilon_{L\infty}}
\gamma_i\hat q_i\sum_j\gamma_j\hat q_jw_j .
\label{matrix}
\end{equation}
If the last term is weak, its diagonal part gives the leading shifts. With $4\pi\gamma_i^2=\varepsilon_{i\infty}(L_i-T_i)$ they are
\begin{equation}
\Omega_{(z)}\simeq T_z+b(L_z-T_z),\qquad
\Omega_{(\perp)}\simeq T_\perp+a(L_\perp-T_\perp).
\end{equation}
The ions then move nearly along the crystal axes, whatever the direction of $\mathbf q$. GaN is in the other regime: $L_\perp-T_\perp=234000$ cm$^{-2}$, against $T_\perp-T_z=32700$ cm$^{-2}$.

\section{Displacement and coupling to electrons}

\textbf{Q.} So is the upper mode longitudinal at $45^\circ$?

\textbf{A.} Nearly. Since $E_i=E\hat q_i$,
\begin{equation}
w_i=\frac{\gamma_i\hat q_iE}{T_i-\Omega}.
\label{pattern}
\end{equation}
On the upper branch both denominators are negative and the factors $\gamma_i/(T_i-\Omega)$ are nearly equal, so $\mathbf w$ lies close to the line of $\mathbf q$, at $1.8^\circ$ from it. On the lower branch the denominators have opposite signs and the angle is $88.2^\circ$. The two displacements are perpendicular because the matrix in \eqref{matrix} is symmetric.

\textbf{Q.} A nearly transverse mode should then leave electrons alone.

\textbf{A.} It couples weakly, but not at zero strength. For one mode in unit volume the zero-point amplitude satisfies $\sum_iw_i^2=1/(2\omega)$. Using \eqref{pattern} and differentiating \eqref{eps},
\begin{equation}
\frac1{2\omega}=E^2\sum_i\frac{\gamma_i^2\hat q_i^2}{(T_i-\Omega)^2}
=\frac{E^2}{4\pi}\frac{\partial\varepsilon_L}{\partial\Omega}.
\end{equation}
Since $\partial/\partial\omega=2\omega\,\partial/\partial\Omega$,
\begin{equation}
E^2=\frac{4\pi}{\partial\varepsilon_L/\partial\omega} .
\end{equation}
For an isotropic crystal at $\Omega=L$, the slope is $2\omega\varepsilon_\infty/(L-T)$. With $T/L=\varepsilon_\infty/\varepsilon_0$ this gives $E^2=2\pi\omega(1/\varepsilon_\infty-1/\varepsilon_0)$, the Fröhlich strength. The electron's potential energy has amplitude $E/q$, so at fixed $\mathbf q$ the ratio of squared fields is the ratio of squared matrix elements. For the GaN values the lower mode has 0.6\% of the upper mode's strength at $45^\circ$, the largest ratio on a one-degree grid from $2^\circ$ to $88^\circ$. The figure follows the rough inputs: transverse values of 531.8 and 558.8, longitudinal ones of 734 and 741 cm$^{-1}$ and an isotropic $\varepsilon_\infty=5.35$ give 0.5\%. Scattering rates also contain phonon occupations and final-state factors, which this ratio omits.

\section{What a real channel adds}

\textbf{Q.} The whole upper dispersion is 5 cm$^{-1}$. Does it survive in a device?

\textbf{A.} It is a difference between two rough inputs, so its size is uncertain from the start. The lower span, 30 cm$^{-1}$, is more robust. The neglected effects compare as follows, at $45^\circ$ where an angle matters.

Retardation is small. At a root of \eqref{cond}, $\varepsilon_\perp\varepsilon_z<0$ while $\varepsilon_L$ rises with frequency, so the right side of \eqref{full} lowers both branches, by an amount proportional to $q^{-2}$ to leading order. For Raman backscattering at 532 nm with a rough refractive index of 2.4, $q=4\pi\times2.4/532=0.057$ nm$^{-1}$. A numerical root of the full determinant lies 0.04 cm$^{-1}$ below the lower branch. The leading-order shift reaches 1 cm$^{-1}$ near $q=0.012$ nm$^{-1}$, which for this light means scattering through about $24^\circ$ inside the crystal. An electron of mass $0.2\,m_e$ that just emits an upper phonon and stops has $q=\sqrt{2m\omega}=0.69$ nm$^{-1}$, where the lower shift is only $3\times10^{-4}$ cm$^{-1}$.

Damping hides more than it shifts. An assumed linewidth $\Gamma=10$ cm$^{-1}$, the same for all oscillators, replaces $\Omega$ by $\omega^2+i\Gamma\omega$. The real frequency $\sqrt{\Omega-\Gamma^2/4}$ moves by $-0.02$ cm$^{-1}$, but the line is twice as wide as the upper span.

Free carriers can matter most. A cold, collisionless bulk plasma changes the condition to $\varepsilon_L-4\pi n/(m\omega^2)=0$. Solved numerically with $m=0.2\,m_e$, it raises the upper mode by 0.3, 2.6 and 28 cm$^{-1}$ at $n=10^{16}$, $10^{17}$ and $10^{18}$ cm$^{-3}$. Collisions reduce these shifts: with Drude damping for a mobility of 200 or 100 cm$^2$/Vs, the peak of the loss function at $10^{18}$ cm$^{-3}$ rises by 25 or 20 cm$^{-1}$. This estimate needs $qv/\omega\ll1$. With $v=\sqrt{k_BT/m}$ at 300 K the ratio is 0.06 at the Raman wavevector but 0.75 at the electron one, where screening needs a wavevector-dependent theory. A sheet of channel electrons needs its own geometry as well.

Short-range forces add dispersion with $q$. If the branch drops by an assumed 50 cm$^{-1}$ as $\sin^2(qc_0/2)$, with $c_0=0.52$ nm the lattice period along $z$, the lowering at the electron wavevector is 1.6 cm$^{-1}$. The figure depends on the assumed form. The layers repeat every $c_0/2$ along $z$, so the branch folds at $\pi/c_0$ and continues to $2\pi/c_0$. If the 50 cm$^{-1}$ is reached only there, as $\sin^2(qc_0/4)$, the lowering is 0.4 cm$^{-1}$. Both numbers refer to $\mathbf q$ along $z$.

A nearby interface also has modes of its own. If the crystal's anisotropy is ignored in this estimate, their potential decays as $e^{-qd}$, with $q$ in the plane, so at $d=3$ nm and $q=0.69$ nm$^{-1}$ its square has fallen to 0.016 of the interface value. For an interface normal to $z$, anisotropy multiplies the exponent by $\sqrt{\varepsilon_\perp/\varepsilon_z}$ at the mode frequency. With the GaN values and an outside dielectric constant of 1, 4 or 9, this factor is 1.14 to 1.20, and the square is about half as large, 0.007 to 0.009. These modes lie below the bulk upper branch, and at their own, smaller threshold wavevectors the range is 0.009 to 0.011. A polar barrier such as AlN has no constant response at these frequencies, so this range does not carry over to it. Smaller $q$ reaches further, and bulk modes alone are then a poor description.

For polar-phonon scattering of electrons well above 91 meV in a lightly doped bulk region, a single upper energy near 91 meV therefore loses little: the full angular spread is below 1\% of it, and the lower mode couples weakly. The coupling is less uniform than the energy: the squared field of the upper mode falls by about 7\% from $0^\circ$ to $90^\circ$, so its strength needs an angular average. Between about 66 and 91 meV an electron can emit a lower phonon (65.7 to 69.4 meV, by direction) but not an upper one, so in a cold crystal the lower branch cannot be dropped. For identifying the direction of a phonon from its frequency, the lower branch is the better guide.

Numbers in the example were calculated in double precision.
